# Adaptive Gaussian widths for electron-phonon scattering and mobility convergence: a numerical check

```python
"""
Result under test: in electron-phonon sums the energy delta function may be
replaced by a Gaussian whose width is alpha * |grad_q mismatch| * mesh spacing.
On curved energy surfaces rates and mobility then converge with the mesh at
fixed alpha; a fixed width is undersampled if narrow and biased if wide.
Symbols: k initial wavevector, q phonon wavevector, kp = k+q, h mesh spacing,
s=+1 absorption, s=-1 emission, mismatch = E(kp)-E(k)-s*hbar*omega(q),
alpha dimensionless width factor, mu mobility. SI units inside the program.
Model: spherical parabolic valley, acoustic (omega=vs*q) and flat optical
phonons, nondegenerate carriers, self-energy relaxation time.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gamma

hbar, e, kB, m0 = sc.hbar, sc.e, sc.k, sc.m_e
rng = np.random.default_rng(7)

# Rough typical values in the regime of electrons in silicon
T = 300.0
m_long, m_trans = 0.92, 0.19
m_dos = (m_long * m_trans**2) ** (1 / 3)
m = m_dos * m0
rho, vs = 2330.0, 9000.0
D_ac = 9.0 * e
D_op = 12e8 * 100 * e
E_op = 0.062 * e
w_op = E_op / hbar
kT = kB * T
n_op = 1 / np.expm1(E_op / kT)
q_s = m * vs / hbar
nm = 1e9
meV = 1e-3 * e
A1 = 1 / np.sqrt(12)


def energy(k):
    return hbar**2 * k**2 / (2 * m)


def wavenumber(E):
    return np.sqrt(2 * m * np.maximum(E, 0)) / hbar


def gauss(x, var):
    return np.exp(-x * x / (2 * var)) / np.sqrt(2 * np.pi * var)


def ball(radius):
    """Integer vectors inside a sphere, sorted by length."""
    r = int(np.ceil(radius))
    a = np.arange(-r, r + 1)
    g = np.stack(np.meshgrid(a, a, a, indexing="ij"), -1).reshape(-1, 3)
    s = (g**2).sum(1)
    g, s = g[s <= radius**2], s[s <= radius**2]
    order = np.argsort(s, kind="stable")
    return g[order].astype(float), np.sqrt(s[order])


def grad_squared(kp2, kp_dot_qhat, s, v_phonon):
    """Squared q-gradient of the mismatch at fixed initial k."""
    p = m * v_phonon / hbar
    return (hbar**2 / m) ** 2 * (kp2 - 2 * s * p * kp_dot_qhat + p * p)


def mesh_rates(kvec, h, schemes, points):
    """Rates [scheme, (ac abs, ac em, op abs, op em)] from the q-mesh sum."""
    ints, lengths = points
    k = np.linalg.norm(kvec)
    E = energy(k)
    k_abs = wavenumber(E + E_op)
    cut = max(wavenumber(E + E_op + 100 * meV),
              np.sqrt(k_abs**2 + 25 * h * h) + 5 * h)
    count = np.searchsorted(lengths, cut / h + 1)
    assert count < len(lengths)
    frac = kvec / h - np.round(kvec / h)
    kp = h * (ints[:count] + frac)
    qv = kp - kvec
    q = np.maximum(np.sqrt((qv**2).sum(1)), 1.0)
    kp2 = (kp**2).sum(1)
    kpq = (kp * qv).sum(1) / q
    dE = hbar**2 * kp2 / (2 * m) - E
    nb = 1 / np.expm1(hbar * vs * q / kT)
    c_ac = h**3 * D_ac**2 * q / (8 * np.pi**2 * rho * vs)
    c_op = h**3 * D_op**2 / (8 * np.pi**2 * rho * w_op)
    floor = (hbar**2 * h * h / (2 * m)) ** 2 / 5
    out = np.zeros((len(schemes), 4))
    for j, s in enumerate((1, -1)):
        occ_ac = c_ac * (nb + (s < 0))
        occ_op = c_op * (n_op + (s < 0))
        x_ac = dE - s * hbar * vs * q
        x_op = dE - s * E_op
        g_full = grad_squared(kp2, kpq, s, vs)
        g_el = grad_squared(kp2, kpq, s, 0.0)
        for i, (kind, value) in enumerate(schemes):
            if kind == "fixed":
                var_ac = var_op = value**2
            else:
                g_ac = g_full if kind == "adaptive" else g_el
                var_ac = value**2 * (g_ac * h * h + floor)
                var_op = value**2 * (g_el * h * h + floor)
            out[i, j] = np.sum(occ_ac * gauss(x_ac, var_ac))
            out[i, 2 + j] = np.sum(occ_op * gauss(x_op, var_op))
    return out


gl_x, gl_w = np.polynomial.legendre.leggauss(40)


def reference_rates(k, momentum=False):
    """Continuum rates with the delta function integrated analytically."""
    out = []
    for s in (1, -1):
        lo, hi = max(0.0, 2 * (s * q_s - k)), 2 * (k + s * q_s)
        if hi <= lo:
            out.append(0.0)
            continue
        q = lo + (hi - lo) * (gl_x + 1) / 2
        f = q * q * (1 / np.expm1(hbar * vs * q / kT) + (s < 0))
        if momentum:
            f = f * (q * q / (2 * k * k) - s * q_s * q / k**2)
        integral = np.sum(gl_w * f) * (hi - lo) / 2
        out.append(D_ac**2 * m * integral
                   / (4 * np.pi * rho * vs * hbar**2 * k))
    for s in (1, -1):
        k1 = wavenumber(energy(k) + s * E_op)
        out.append(D_op**2 * m * k1 * (n_op + (s < 0))
                   / (2 * np.pi * rho * w_op * hbar**2))
    return np.array(out)


# ---- Cell variance from quadrature over a mesh cell
x3, w3 = np.polynomial.legendre.leggauss(3)
cube = np.stack(np.meshgrid(x3, x3, x3, indexing="ij"), -1).reshape(-1, 3) / 2
wc = np.einsum("i,j,k->ijk", w3, w3, w3).ravel() / 8


def cell_variance(values):
    return np.sum(wc * values**2) - np.sum(wc * values) ** 2


edges, gvec = rng.normal(size=(3, 3)), rng.normal(size=3)
assert np.isclose(cell_variance(cube @ edges @ gvec),
                  np.sum((edges @ gvec) ** 2) / 12, rtol=1e-10)
centre = np.array([0.7, -0.4, 1.1])
assert np.isclose(cell_variance(((centre + cube) ** 2).sum(1) / 2),
                  centre @ centre / 12 + 0.25 / 60, rtol=1e-10)

# ---- Mismatch gradient from finite differences
k_test, q_test = np.array([.3, .2, -.1]) * nm, np.array([-.2, .3, .25]) * nm


def mismatch(qv, s):
    return (energy(np.linalg.norm(k_test + qv))
            - energy(np.linalg.norm(k_test))
            - s * hbar * vs * np.linalg.norm(qv))


for s in (1, -1):
    d = 1e-4 * nm
    fd = np.array([(mismatch(q_test + d * u, s) - mismatch(q_test - d * u, s))
                   / (2 * d) for u in np.eye(3)])
    kp_t = k_test + q_test
    formula = grad_squared(kp_t @ kp_t,
                           kp_t @ q_test / np.linalg.norm(q_test), s, vs)
    assert np.isclose(fd @ fd, formula, rtol=1e-5)

# ---- Flat energy sheet: the error does not depend on mesh spacing
flat_errors = []
for alpha in (A1, 0.5, 1.0):
    for spacing in (0.2, 0.02):
        grid = spacing * np.arange(-40, 41)
        total = spacing * np.sum(gauss(grid, (alpha * spacing) ** 2))
        law = 1 + 2 * sum(np.exp(-2 * np.pi**2 * alpha**2 * j * j)
                          for j in range(1, 6))
        assert abs(total - law) < 1e-9
    flat_errors.append(total - 1)

# ---- Spherical surface in units h=1, hbar^2/m=1


def sphere_ratio(k0, pts, alpha=None, sigma=None, shift=np.zeros(3)):
    r2 = ((pts + shift) ** 2).sum(1)
    var = sigma**2 if alpha is None else alpha**2 * (r2 + 0.05)
    return np.sum(gauss((r2 - k0 * k0) / 2, var)) / (4 * np.pi * k0)


pts30 = ball(30)[0]
bias_ad = sphere_ratio(20.0, pts30, alpha=1.0) - 1
bias_ad_law = 1.5 / 20.0**2
assert abs(bias_ad / bias_ad_law - 1) < 0.02
bias_fx = sphere_ratio(30.0, ball(43)[0], sigma=450 / 8) - 1
bias_fx_law = -1 / (8 * 8**2)
assert abs(bias_fx / bias_fx_law - 1) < 0.05

harmonics, mlen = ball(2.5)
harmonics, mlen = harmonics[1:], mlen[1:]
pts24 = ball(24)[0]
seen, left = [], []
for k0 in np.linspace(15, 20, 40):
    shift = rng.uniform(-0.5, 0.5, 3)
    actual = sphere_ratio(k0, pts24, alpha=A1, shift=shift) - 1
    x = 2 * np.pi * k0 * mlen
    law = 1.5 * A1**2 / k0**2 + np.sum(
        np.exp(-2 * np.pi**2 * A1**2 * mlen**2)
        * np.cos(2 * np.pi * harmonics @ shift) * np.sin(x) / x)
    seen.append(actual)
    left.append(actual - law)
alias_rms = np.sqrt(np.mean(np.square(seen)))
alias_left = np.sqrt(np.mean(np.square(left)))
assert alias_left < 0.3 * alias_rms

# ---- Energy nodes, split at the optical emission threshold
x0, x_max = E_op / kT, 12.0
y8, w8 = np.polynomial.legendre.leggauss(8)
xs, ws = [], []
for start, end in ((0.0, x0), (x0, x_max)):
    top = np.sqrt(end - start)
    y = top * (y8 + 1) / 2
    x = start + y * y
    xs.append(x)
    ws.append(x**1.5 * np.exp(-x) * 2 * y * w8 * top / 2 / gamma(2.5))
xs, ws = np.concatenate(xs), np.concatenate(ws)
k_nodes = wavenumber(xs * kT)
ref = np.array([reference_rates(k).sum() for k in k_nodes])
to_cm2 = 1e4 * e / m
mu_ref = to_cm2 * np.sum(ws / ref)


def integrand(x):
    return x**1.5 * np.exp(-x) / reference_rates(wavenumber(x * kT)).sum()


mu_quad = to_cm2 / gamma(2.5) * (
    quad(integrand, 1e-9, x0, epsabs=0, epsrel=1e-7)[0]
    + quad(integrand, x0, 30, epsabs=0, epsrel=1e-7)[0])
assert abs(mu_ref / mu_quad - 1) < 1e-3

# ---- Mobility on q meshes
schemes = [("adaptive", A1), ("adaptive", 0.5), ("adaptive", 1.0),
           ("fixed", 1 * meV), ("fixed", 5 * meV), ("fixed", 20 * meV),
           ("no phonon velocity", A1)]
names = ["adaptive 0.289", "adaptive 0.5", "adaptive 1.0",
         "fixed 1 meV", "fixed 5 meV", "fixed 20 meV", "0.289, no v_ph"]
directions = rng.normal(size=(len(xs), 4, 3))
directions /= np.linalg.norm(directions, axis=2)[:, :, None]
meshes = np.array([0.2, 0.1, 0.05])
mu = np.zeros((len(schemes), 3))
rms = np.zeros_like(mu)
for im, h_nm in enumerate(meshes):
    h = h_nm * nm
    k_top = wavenumber(x_max * kT + E_op)
    largest = max(wavenumber(x_max * kT + E_op + 100 * meV),
                  np.sqrt(k_top**2 + 25 * h * h) + 5 * h)
    points = ball(largest / h + 2)
    rates = np.array([[mesh_rates(k * u, h, schemes, points).sum(1)
                       for u in directions[i]]
                      for i, k in enumerate(k_nodes)])
    mu[:, im] = to_cm2 * np.sum(ws[:, None] * (1 / rates).mean(1), axis=0)
    dev2 = ((rates / ref[:, None, None] - 1) ** 2).mean(1)
    rms[:, im] = np.sqrt(np.sum(ws[:, None] * dev2, axis=0) / ws.sum())
err = mu / mu_ref - 1

# ---- Each channel and the leak below the emission threshold (finest mesh)
u = np.array([0.48, 0.60, 0.64])
u /= np.linalg.norm(u)
k100 = wavenumber(100 * meV)
channels = mesh_rates(k100 * u, h, [("adaptive", 0.5)], points)[0]
channels_ref = reference_rates(k100)
channel_error = np.max(np.abs(channels / channels_ref - 1))
k40 = wavenumber(40 * meV)
leak = mesh_rates(k40 * u, h, [("adaptive", A1), ("fixed", 20 * meV)],
                  points)[:, 3] / reference_rates(k40).sum()

# ---- Sizes of neglected effects
ref_mom = np.array([reference_rates(k, True).sum() for k in k_nodes])
mu_mom = to_cm2 * np.sum(ws / ref_mom)


def kane_mobility(a_np):
    """Quasi-elastic acoustic rate; E(1+a_np*E)=hbar^2 k^2/2m."""
    E = (np.arange(40000) + 0.5) * 20 * kT / 40000

    def surface(En):
        En = np.maximum(En, 0)
        k = np.sqrt(2 * m * En * (1 + a_np * En)) / hbar
        return 4 * np.pi * k * m * (1 + 2 * a_np * En) / hbar**2

    ac = 2 * D_ac**2 * kT / (8 * np.pi**2 * rho * hbar * vs**2)
    op = D_op**2 / (8 * np.pi**2 * rho * w_op)
    rate = (ac * surface(E) + op * n_op * surface(E + E_op)
            + op * (n_op + 1) * surface(E - E_op))
    k = np.sqrt(2 * m * E * (1 + a_np * E)) / hbar
    v = hbar * k / (m * (1 + 2 * a_np * E))
    f = np.exp(-E / kT)
    return (1e4 * e / (3 * kT) * np.sum(surface(E) * v * v * f / rate)
            / np.sum(surface(E) * f))


mu_el, mu_np = kane_mobility(0.0), kane_mobility(0.5 / e)
m_cond = 3 / (1 / m_long + 2 / m_trans)
density, eps = 1e23, 11.7 * sc.epsilon_0
screen2 = e * e * density / (eps * kT)


def impurity_rate(k):
    """Momentum-loss rate for screened charges, angular integral."""
    def f(c):
        return c / (2 * k * k * c + screen2) ** 2
    integral = quad(f, 0, 2, points=[min(1.0, screen2 / (2 * k * k))],
                    epsabs=0, epsrel=1e-7)[0]
    return density * m * k * (e * e / eps) ** 2 * integral / (
        2 * np.pi * hbar**3)


mu_imp = to_cm2 * np.sum(
    ws / (ref_mom + np.array([impurity_rate(k) for k in k_nodes])))
N_c = 12 * (m * kT / (2 * np.pi * hbar**2)) ** 1.5

# ---- Worked numbers
k_th = wavenumber(kT)
v_th = hbar * k_th / m
print(f"T = {T:.0f} K, kT = {kT/meV:.2f} meV, DOS mass = {m_dos:.4f} m0")
print(f"density {rho:.0f} kg/m3, sound speed {vs:.0f} m/s")
print(f"acoustic potential {D_ac/e:.1f} eV, optical {D_op/e/100:.2e} eV/cm")
print(f"optical quantum {E_op/meV:.1f} meV, occupation {n_op:.4f}")
print(f"at E=kT: k = {k_th/nm:.4f} 1/nm, v = {v_th:.3e} m/s")
print(f"sound speed / electron speed at E=kT = {vs/v_th:.4f}")
for h_nm in meshes:
    step = hbar * v_th * h_nm * nm
    print(f"h={h_nm:.2f} 1/nm: hbar*v*h = {step/meV:.2f} meV, "
          f"width(0.289) = {A1*step/meV:.2f} meV")
print("flat-sheet worst error, alpha 0.289, 0.5, 1: "
      + ", ".join(f"{x:.2e}" for x in flat_errors))
print(f"sphere bias adaptive (alpha=1,k/h=20): {bias_ad:.3e}, "
      f"law {bias_ad_law:.3e}")
print(f"sphere bias fixed (sigma=E/8): {bias_fx:.3e}, law {bias_fx_law:.3e}")
print(f"sphere sampling rms {alias_rms:.2e}, left after law {alias_left:.2e}")
print("rates at 100 meV (1/ps): ac abs, ac em, op abs, op em")
print("  mesh      " + " ".join(f"{x/1e12:.4f}" for x in channels))
print("  continuum " + " ".join(f"{x/1e12:.4f}" for x in channels_ref))
print(f"continuum mobility = {mu_ref:.1f} cm2/Vs = {mu_ref*1e-4:.5f} m2/Vs")
print(f"same by adaptive quadrature = {mu_quad:.1f} cm2/Vs")
print("mobility (cm2/Vs) at h = 0.20, 0.10, 0.05 1/nm")
for name, row in zip(names, mu):
    print(f"  {name:15s}" + " ".join(f"{x:9.1f}" for x in row))
print("mobility error (%) at the same meshes")
for name, row in zip(names, err):
    print(f"  {name:15s}" + " ".join(f"{100*x:9.2f}" for x in row))
print("weighted rms rate error (%) at the same meshes")
for name, row in zip(names, rms):
    print(f"  {name:15s}" + " ".join(f"{100*x:9.2f}" for x in row))
print(f"false emission at 40 meV / true total rate: adaptive {leak[0]:.1e}, "
      f"fixed 20 meV {leak[1]:.4f}")
print(f"acoustic momentum-loss rate changes mobility {100*(mu_mom/mu_ref-1):.2f} %")
print(f"quasi-elastic acoustic limit: {100*(mu_el/mu_ref-1):.2f} %")
print(f"nonparabolicity 0.5 1/eV: {100*(mu_np/mu_el-1):.1f} %")
print(f"conductivity mass {m_cond:.4f} m0: {100*(m_dos/m_cond-1):.1f} % "
      "at unchanged rates")
print(f"1e17 cm-3 ionized impurities (eps_r 11.7): mobility {mu_imp:.1f} "
      "cm2/Vs")
print(f"six-valley N_c = {N_c*1e-6:.2e} cm-3, n/N_c = {density/N_c:.4f}")

# ---- Tests of rates and mobility convergence
assert channel_error < 0.02
assert leak[0] < 1e-3 and leak[1] > 0.03
assert abs(err[0, 2]) < 0.02
assert rms[0, 0] > rms[0, 1] > rms[0, 2]
assert abs(err[2, 1]) > 2 * abs(err[2, 2])
assert rms[3, 1] > rms[0, 1]
assert abs(err[5, 2]) > 2 * abs(err[0, 2])
assert abs(err[5, 2] - err[5, 1]) < 0.3 * abs(err[5, 2])
assert abs(mu_el / mu_ref - 1) < 0.05
print("ALL CHECKS PASSED")
```

It prints:

```
T = 300 K, kT = 25.85 meV, DOS mass = 0.3214 m0
density 2330 kg/m3, sound speed 9000 m/s
acoustic potential 9.0 eV, optical 1.20e+09 eV/cm
optical quantum 62.0 meV, occupation 0.1000
at E=kT: k = 0.4670 1/nm, v = 1.682e+05 m/s
sound speed / electron speed at E=kT = 0.0535
h=0.20 1/nm: hbar*v*h = 22.14 meV, width(0.289) = 6.39 meV
h=0.10 1/nm: hbar*v*h = 11.07 meV, width(0.289) = 3.20 meV
h=0.05 1/nm: hbar*v*h = 5.54 meV, width(0.289) = 1.60 meV
flat-sheet worst error, alpha 0.289, 0.5, 1: 3.89e-01, 1.44e-02, 5.35e-09
sphere bias adaptive (alpha=1,k/h=20): 3.738e-03, law 3.750e-03
sphere bias fixed (sigma=E/8): -1.983e-03, law -1.953e-03
sphere sampling rms 2.60e-03, left after law 5.11e-05
rates at 100 meV (1/ps): ac abs, ac em, op abs, op em
  mesh      1.5190 1.8049 0.8254 4.4097
  continuum 1.5177 1.8022 0.8248 4.3955
continuum mobility = 1566.9 cm2/Vs = 0.15669 m2/Vs
same by adaptive quadrature = 1567.0 cm2/Vs
mobility (cm2/Vs) at h = 0.20, 0.10, 0.05 1/nm
  adaptive 0.289    1530.8    1561.7    1564.9
  adaptive 0.5      1464.7    1541.9    1560.6
  adaptive 1.0      1190.5    1465.0    1542.0
  fixed 1 meV       1532.4    1581.6    1566.6
  fixed 5 meV       1558.0    1567.6    1565.9
  fixed 20 meV      1515.8    1515.8    1515.8
  0.289, no v_ph    1531.3    1561.7    1564.8
mobility error (%) at the same meshes
  adaptive 0.289     -2.31     -0.34     -0.13
  adaptive 0.5       -6.53     -1.60     -0.41
  adaptive 1.0      -24.03     -6.50     -1.59
  fixed 1 meV        -2.20      0.94     -0.02
  fixed 5 meV        -0.57      0.04     -0.07
  fixed 20 meV       -3.26     -3.26     -3.26
  0.289, no v_ph     -2.27     -0.34     -0.14
weighted rms rate error (%) at the same meshes
  adaptive 0.289      2.63      0.85      0.40
  adaptive 0.5        8.45      1.94      0.55
  adaptive 1.0       33.86      8.38      1.93
  fixed 1 meV        15.78      4.89      1.12
  fixed 5 meV         4.74      3.15      3.06
  fixed 20 meV       11.77     11.77     11.77
  0.289, no v_ph      2.59      0.84      0.41
false emission at 40 meV / true total rate: adaptive 5.7e-194, fixed 20 meV 0.1013
acoustic momentum-loss rate changes mobility 0.13 %
quasi-elastic acoustic limit: -0.37 %
nonparabolicity 0.5 1/eV: -11.7 %
conductivity mass 0.2583 m0: 24.4 % at unchanged rates
1e17 cm-3 ionized impurities (eps_r 11.7): mobility 974.2 cm2/Vs
six-valley N_c = 2.74e+19 cm-3, n/N_c = 0.0036
ALL CHECKS PASSED
```
